**Clamped neo-Hookean dielectric membrane: monotonic voltage and finite limit**

The program tests the law εẼ²λp²/μ = 1 − 1/(λ⁴λp²) − s/(μλ), where μ is the shear modulus, ε the permittivity, Ẽ the voltage over undeformed thickness, λp the clamped stretch, λ the free stretch and s the nominal load. Symbolic algebra starting from the energy confirms the positive slope and the limit Ẽ∞ = √(μ/ε)/λp. Direct minimization of the total energy of film, capacitor and battery reproduces the equilibrium stretches, and finite differences reproduce the stress on the clamp. On a grid of stretches, the energy is asserted to fall throughout at a voltage 0.1% above the limit. For dead-load and spring restraints, the program asserts that the voltage peak coincides with a singular Hessian of the energy. For the example film the limit is 11.81 kV, and tension in the clamped direction is lost at 0.9993 of it. The output also sizes chain stiffening, dielectric breakdown, modulus relaxation and a temperature change; with Gent stiffening the voltage passes the neo-Hookean limit and keeps rising as long as the film is held flat at the clamped stretch. An unloaded thin film instead wrinkles near stretch 3, beyond which its equilibrium voltage falls before rising again.

## Numerical check

```python
# Result under test: an ideal neo-Hookean dielectric membrane whose in-plane
# direction 2 is clamped at stretch lp, and whose direction 1 (stretch lam)
# carries nominal stress s, obeys
#   eps*En^2*lp^2/mu = 1 - 1/(lam^4 lp^2) - s/(mu*lam),
# which rises monotonically to 1: no voltage maximum, but a finite limit
#   En_limit = sqrt(mu/eps)/lp.
# mu: shear modulus, eps: permittivity, En = voltage / undeformed thickness.
# v: voltage divided by its limiting value. True field = voltage / actual thickness.
# A clamp of finite stiffness k (nominal stress k*(lp-l2) on the film) restores a maximum,
# near lam = (k/mu)^(1/6) when k >> mu.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar

MU = 50e3            # Pa, rough value for a soft acrylic elastomer
EPS_R = 4.5          # rough relative permittivity
EPS = EPS_R * epsilon_0
H = 1e-3             # m, undeformed thickness
LP = 3.0             # clamped stretch
J_LIM = 100.0        # rough Gent limit parameter

# ---------- symbolic slope and limit, starting from the energy ----------
x, y, p, s, f = sp.symbols('x y p s f', positive=True)
elastic = (x**2 + y**2 + 1/(x*y)**2 - 3)/2
energy_clamped = (elastic - f*x**2*y**2/2 - s*x).subs(y, p)
f_clamped = sp.solve(sp.diff(energy_clamped, x), f)[0]
claimed_slope = (4/(x**5*p**2) + s/x**2)/p**2
assert sp.simplify(sp.diff(f_clamped, x) - claimed_slope) == 0
assert claimed_slope.is_positive
assert sp.simplify(sp.limit(sp.expand(f_clamped), x, sp.oo) - 1/p**2) == 0


# ---------- energy in SI units, from the geometry of the capacitor ----------
def energy_density(l1, l2, voltage, load=0.0, gent=False):
    """Energy per undeformed volume at fixed voltage, J/m^3."""
    invariant = l1**2 + l2**2 + 1/(l1*l2)**2 - 3
    if gent:
        solid = -MU*J_LIM/2*np.log(1 - invariant/J_LIM)
    else:
        solid = MU/2*invariant
    area_ratio = l1*l2
    thickness = H/area_ratio
    capacitance_per_area = EPS*area_ratio/thickness
    return solid - capacitance_per_area*voltage**2/(2*H) - load*l1


def minimum_stretch(voltage, load=0.0):
    res = minimize_scalar(lambda l: energy_density(l, LP, voltage, load)/MU,
                          bounds=(0.2, 20), method='bounded',
                          options={'xatol': 1e-10, 'maxiter': 1000})
    return res.x


def clamp_stress(l1, voltage, load=0.0):
    """True stress along the clamped direction from an energy difference."""
    d = 1e-5
    nominal = (energy_density(l1, LP + d, voltage, load)
               - energy_density(l1, LP - d, voltage, load))/(2*d)
    return nominal*LP


# ---------- derived formulas ----------
E_SCALE = np.sqrt(MU/EPS)
V_LIMIT = E_SCALE/LP*H


def v_of_stretch(lam, load_ratio=0.0):
    return np.sqrt(1 - 1/(lam**4*LP**2) - load_ratio/lam)


def stretch_of_v(v):
    return LP**-0.5*(1 - v**2)**-0.25


def true_field(lam, v):
    return v*V_LIMIT/(H/(lam*LP))


print(f"modulus {MU/1e3:.0f} kPa, relative permittivity {EPS_R:.1f}")
print(f"undeformed thickness {H*1e3:.1f} mm, clamped stretch {LP:.1f}")
print(f"sqrt(mu/eps) = {E_SCALE/1e6:.2f} MV/m")
print(f"limiting nominal field = {V_LIMIT/H/1e6:.2f} MV/m")
print(f"limiting voltage = {V_LIMIT/1e3:.2f} kV")
print(f"free-direction stretch at zero voltage = {stretch_of_v(0):.4f}")
print("v, stretch, stretch/initial, true field MV/m, clamp stress kPa:")
for v in (0.5, 0.9, 0.99, 0.999):
    lam = minimum_stretch(v*V_LIMIT)
    assert abs(lam/stretch_of_v(v) - 1) < 1e-5   # flat minimum limits digits
    sig = clamp_stress(lam, v*V_LIMIT)
    assert abs(sig - MU*(LP**2 - lam**2)) < 1e-4*MU*LP**2
    print(f"  {v:.3f} {lam:.4f} {lam/stretch_of_v(0):.4f} "
          f"{true_field(lam, v)/1e6:.2f} {sig/1e3:.1f}")

# Just above the limit the energy falls everywhere: no equilibrium.
grid = np.geomspace(0.2, 1e3, 200)
assert np.all(np.diff(energy_density(grid, LP, 1.001*V_LIMIT)) < 0)
assert not np.all(np.diff(energy_density(grid, LP, 0.999*V_LIMIT)) < 0)

# ---------- loss of tension in the clamped direction ----------
lam_slack = brentq(lambda l: clamp_stress(l, v_of_stretch(l)*V_LIMIT), 1, 8)
assert abs(lam_slack - LP) < 1e-5
v_slack = v_of_stretch(lam_slack)
assert abs(v_slack - np.sqrt(1 - LP**-6)) < 1e-8
print(f"no load: tension lost at stretch {lam_slack:.4f}, v = {v_slack:.5f}")
print(f"  true field there = {true_field(lam_slack, v_slack)/1e6:.1f} MV/m")
print(f"  thickness there = {H/(lam_slack*LP)*1e6:.1f} um")

load_ratio = 1.0
lam0_load = minimum_stretch(0.0, load_ratio*MU)
lam_slack_load = brentq(lambda l: clamp_stress(
    l, v_of_stretch(l, load_ratio)*V_LIMIT, load_ratio*MU), 1.5, 8)
v_slack_load = v_of_stretch(lam_slack_load, load_ratio)
assert abs(lam_slack_load
           - (load_ratio + np.sqrt(load_ratio**2 + 4*LP**2))/2) < 1e-5
assert abs(minimum_stretch(v_slack_load*V_LIMIT, load_ratio*MU)
           / lam_slack_load - 1) < 1e-5
print(f"load {load_ratio*MU/1e3:.0f} kPa: stretch at zero voltage {lam0_load:.4f}")
print(f"  tension lost at stretch {lam_slack_load:.4f}, v = {v_slack_load:.4f}")

# ---------- restraint of finite stiffness or by dead load ----------
# All stresses in units of mu. Restraint energy: k*l2^2/2 - pull*l2.
k, pull = sp.symbols('k pull', nonnegative=True)
energy_2d = elastic - f*x**2*y**2/2 + k*y**2/2 - pull*y
args = (x, y, f, k, pull)
gradient = sp.lambdify(args, [sp.diff(energy_2d, q) for q in (x, y)])
hessian = sp.lambdify(args, sp.hessian(energy_2d, (x, y)))


def restrained_state(l1, stiff, pull_value):
    l2 = (pull_value + np.sqrt(pull_value**2 + 4*(1 + stiff)*l1**2))/(2*(1 + stiff))
    return l2, (1 - 1/(l1**4*l2**2))/l2**2


def voltage_peak(stiff, pull_value):
    """Maximum of the equilibrium curve, checked against energy stability."""
    top = 3*max(stiff, 1)**(1/6) + 2
    res = minimize_scalar(lambda l: -restrained_state(l, stiff, pull_value)[1],
                          bounds=(0.8, top), method='bounded',
                          options={'xatol': 1e-10, 'maxiter': 1000})
    l1 = res.x
    assert 0.81 < l1 < 0.99*top
    scaled_det = []
    for factor in (0.97, 1.0, 1.03):
        l2, ff = restrained_state(factor*l1, stiff, pull_value)
        g = gradient(factor*l1, l2, ff, stiff, pull_value)
        assert max(abs(np.array(g, dtype=float))) < 1e-8*(1 + stiff)
        h = np.array(hessian(factor*l1, l2, ff, stiff, pull_value), dtype=float)
        scaled_det.append(1 - h[0, 1]**2/(h[0, 0]*h[1, 1]))
    assert scaled_det[0] > 0 > scaled_det[2] and abs(scaled_det[1]) < 1e-3
    l2, ff = restrained_state(l1, stiff, pull_value)
    return l1, l2, np.sqrt(ff)


l1, l2, e = voltage_peak(0.0, 0.0)
assert abs(l1 - 4**(1/6)) < 1e-5 and abs(l2 - l1) < 1e-8
print(f"free biaxial, no prestretch: peak at stretch {l1:.4f}")
print(f"  peak nominal field = {e:.4f} sqrt(mu/eps) = {e*E_SCALE/1e6:.2f} MV/m")

dead = LP - LP**-2
l2_start, f_start = restrained_state(LP**-0.5, 0.0, dead)
assert abs(l2_start - LP) < 1e-12 and abs(f_start) < 1e-12
l1, l2, e = voltage_peak(0.0, dead)
print(f"dead load {dead*MU/1e3:.1f} kPa instead of clamp, same initial shape:")
print(f"  peak at stretches {l1:.4f}, {l2:.4f}; voltage {e*E_SCALE*H/1e3:.2f} kV")
print(f"  peak voltage / clamped limit = {e*LP:.4f}")

print("spring clamp: k/mu, peak stretch, (k/mu)^(1/6), l2 at peak, v at peak:")
for stiff in (10.0, 1e3, 1e5):
    l1, l2, e = voltage_peak(stiff, stiff*LP)
    estimate = stiff**(1/6)
    if stiff >= 1e3:
        assert abs(l1/estimate - 1) < 0.01   # leading order in mu/k
    print(f"  {stiff:.0f} {l1:.4f} {estimate:.4f} {l2:.5f} {e*LP:.5f}")


# ---------- size of neglected effects ----------
def v_gent(lam):
    invariant = lam**2 + LP**2 + 1/(lam*LP)**2 - 3
    return v_of_stretch(lam)/np.sqrt(1 - invariant/J_LIM)


for lam in (1.0, 2.0, 3.0, 6.0):
    volt, d = v_gent(lam)*V_LIMIT, 1e-5
    slope = (energy_density(lam + d, LP, volt, gent=True)
             - energy_density(lam - d, LP, volt, gent=True))/(2*d*MU)
    assert abs(slope) < 1e-6
lam_end = brentq(lambda l: l**2 + LP**2 + 1/(l*LP)**2 - 3 - J_LIM, 2, 20)
assert np.all(np.diff(v_gent(np.linspace(0.6, 0.999*lam_end, 2000))) > 0)
lam_cross = brentq(lambda l: v_gent(l) - 1, 0.6, 3)
print(f"Gent stiffening, limit parameter {J_LIM:.0f}:")
print(f"  v at stretch {LP:.1f} = {v_gent(LP):.4f}; v = 1 at stretch {lam_cross:.4f}")
print(f"  locking stretch = {lam_end:.3f}")
for strength in (100e6, 200e6):
    lam_b = brentq(lambda l: true_field(l, v_of_stretch(l)) - strength, 0.6, 30)
    assert abs(EPS*strength**2/MU - (lam_b**2 - 1/(lam_b*LP)**2)) < 1e-6
    print(f"breakdown strength {strength/1e6:.0f} MV/m reached at stretch "
          f"{lam_b:.3f}, v = {v_of_stretch(lam_b):.5f}")
relaxed = np.sqrt(0.5*MU/EPS)/LP*H
print(f"modulus relaxed by half: limiting voltage {relaxed/1e3:.2f} kV")
T_COLD, T_HOT = 293.0, 313.0
print(f"mu ~ T, {T_COLD:.0f} to {T_HOT:.0f} K: limiting voltage changes by "
      f"{100*(np.sqrt(T_HOT/T_COLD) - 1):.2f} %")
print("finished without a failed check")
```

Running it gives:

```
modulus 50 kPa, relative permittivity 4.5
undeformed thickness 1.0 mm, clamped stretch 3.0
sqrt(mu/eps) = 35.42 MV/m
limiting nominal field = 11.81 MV/m
limiting voltage = 11.81 kV
free-direction stretch at zero voltage = 0.5774
v, stretch, stretch/initial, true field MV/m, clamp stress kPa:
  0.500 0.6204 1.0746 10.99 430.8
  0.900 0.8745 1.5146 27.88 411.8
  0.990 1.5372 2.6625 53.91 331.9
  0.999 2.7305 4.7293 96.63 77.2
no load: tension lost at stretch 3.0000, v = 0.99931
  true field there = 106.2 MV/m
  thickness there = 111.1 um
load 50 kPa: stretch at zero voltage 1.0866
  tension lost at stretch 3.5414, v = 0.8467
free biaxial, no prestretch: peak at stretch 1.2599
  peak nominal field = 0.6874 sqrt(mu/eps) = 24.35 MV/m
dead load 144.4 kPa instead of clamp, same initial shape:
  peak at stretches 1.0468, 3.2283; voltage 10.53 kV
  peak voltage / clamped limit = 0.8914
spring clamp: k/mu, peak stretch, (k/mu)^(1/6), l2 at peak, v at peak:
  10 1.5104 1.4678 2.80131 1.05774
  1000 3.1646 3.1623 3.00034 0.99933
  100000 6.8131 6.8129 3.00012 0.99993
Gent stiffening, limit parameter 100:
  v at stretch 3.0 = 1.0840; v = 1 at stretch 1.1099
  locking stretch = 9.695
breakdown strength 100 MV/m reached at stretch 2.825, v = 0.99913
breakdown strength 200 MV/m reached at stretch 5.646, v = 0.99995
modulus relaxed by half: limiting voltage 8.35 kV
mu ~ T, 293 to 313 K: limiting voltage changes by 3.36 %
finished without a failed check
```
